Contact resistance and the transconductance mobility of a thin-film transistor

**The problem**

A thin-film transistor has an n-type channel of width W and length L, a gate capacitance per area C, a threshold voltage V_T and a constant mobility μ. Current enters and leaves the channel through two ohmic contacts of equal resistance. Their sum is R_C, and it does not depend on the gate voltage. The source terminal is at zero potential, the gate terminal at V_G and the drain terminal at V_D. The transistor works in its linear regime, in which the channel holds mobile charge along its whole length.

The mobility is often read from the slope of the transfer curve, the drain current I against V_G at fixed V_D:

g_m = dI/dV_G

μ_app = L g_m/(W C V_D)

(a) Find I as a function of V_G, with the contacts included.

(b) Show that μ_app is one quarter of μ at the gate voltage where R_C equals the channel resistance R_ch. Explain why the factor is not one half, although the contacts take only half of the applied voltage.

(c) Take μ = 10 cm²/Vs, W = 20 µm, L = 2 µm, V_T = 1 V and V_D = 0.1 V. The gate insulator is 100 nm of SiO2 with relative permittivity 3.9, and the contact resistance times the width, R_C W, is 50 Ω cm. At which gate voltage does the factor of one quarter apply, and what does the transfer curve suggest for the mobility and the threshold there?

(d) Find a combination of I and g_m from which R_C drops out, so that the same transfer curve gives the true μ.

**Hints**

1. The channel does not feel V_D. It feels the potentials at its own two ends, which differ from the terminal potentials by the voltage drops in the contacts. Write these two potentials in terms of I.

2. The same current passes every point of the channel. Write it as charge per area times width times drift velocity, and integrate from one end to the other. Look at the mean of the two end potentials when the contacts are equal.

3. The current appears on both sides of the resulting equation. Solve for it before differentiating.

4. For the explanation in (b), write the current as a conductance times the voltage across the channel. Both factors change when V_G changes.

5. For (d), compare the powers of 1 + R_C/R_ch that appear in I and in g_m.

**Solution of (a): the current**

Let x run along the channel from source to drain, and let V(x) be the channel potential. In the gradual-channel approximation, the mobile charge per area at x has the magnitude C[V_G − V_T − V(x)]. The electrons drift with speed μ dV/dx. Counting I as positive when conventional current enters at the drain,

I = W μ C (V_G − V_T − V) dV/dx.

Each contact has the resistance R_C/2. The source contact raises the source end of the channel above zero, and the drain contact lowers the drain end below V_D:

V(0) = I R_C/2

V(L) = V_D − I R_C/2

Because I is the same at every x, integrating over x from 0 to L gives I L on the left:

I L = W μ C ∫ (V_G − V_T − V) dV, from V(0) to V(L).

The integrand is linear in V, so the integral is the length of the interval times the value of the integrand at its midpoint:

I L = W μ C [V(L) − V(0)] {V_G − V_T − [V(0) + V(L)]/2}.

The two brackets follow from the end potentials:

V(L) − V(0) = V_D − I R_C

[V(0) + V(L)]/2 = V_D/2

In the second line the contact drops cancel: what the source end gains, the drain end loses. It is therefore useful to define

β = μ C W/L

u = V_G − V_T − V_D/2.

Here u is the mean overdrive, the gate voltage in excess of threshold averaged between the two channel ends. The current obeys

I = β u (V_D − I R_C).

The bracket is the voltage across the channel itself. Dividing it by the current gives the channel resistance:

R_ch = (V_D − I R_C)/I = 1/(βu).

To solve for I, bring both terms with I to the left:

I (1 + β R_C u) = β V_D u

I = β V_D u/(1 + β R_C u).

Dividing numerator and denominator by βu gives I = V_D/(R_ch + R_C), the current through two resistances in series. No term in V_D has been dropped. For equal contacts the formula holds as long as the drain end of the channel is not pinched off, which means V(L) < V_G − V_T.

**Solution of (b): the transconductance**

With V_D fixed, du/dV_G = 1, so g_m = dI/du. The quotient rule gives

g_m = [β V_D (1 + β R_C u) − β V_D u · β R_C]/(1 + β R_C u)².

The terms β² V_D R_C u in the numerator cancel, which leaves

g_m = β V_D/(1 + β R_C u)².

Since R_ch = 1/(βu), the product β R_C u is the ratio of the two resistances. Call it r:

r = β R_C u = R_C/R_ch.

Insert g_m in the definition of the apparent mobility, and use β L/(W C) = μ:

μ_app = L β V_D/[W C V_D (1 + r)²] = μ/(1 + r)².

Where R_C = R_ch, r = 1 and

μ_app = μ/4.

The condition R_C = R_ch singles out one gate voltage, because R_ch falls as V_G rises while R_C stays fixed. The factor of one quarter belongs to that point and not to the whole transfer curve.

To see where the two factors of one half come from, let V_ch be the voltage across the channel:

I = β u V_ch, with V_ch = V_D/(1 + r).

A rise in gate voltage acts on both u and V_ch:

g_m = β V_ch + β u dV_ch/du.

Because dr/du = βR_C = r/u, the derivative of V_ch is

dV_ch/du = −V_D (r/u)/(1 + r)².

The two parts of g_m are therefore

β V_ch = β V_D/(1 + r)

β u dV_ch/du = −β V_D r/(1 + r)².

At r = 1 they are +1/2 and −1/4 of the contact-free value βV_D. The first part is the effect of voltage division: the channel receives half of V_D. The second part arises because a more conducting channel takes a smaller share of V_D, so that some of the expected rise in current is lost. The sum is 1/4.

A mobility taken from the current instead of its slope contains the voltage division alone:

I L/(W C u V_D) = μ/(1 + r).

This is μ/2 at r = 1. It requires V_T to be known, which the transconductance method avoids.

Two limits show how the error grows. For r much smaller than 1, (1 + r)⁻² ≈ 1 − 2r, so the relative error of μ_app is about twice the resistance ratio. For r much larger than 1, μ_app ≈ μ/r². The current then approaches V_D/R_C, which does not depend on the gate, and the slope of the transfer curve tends to zero although the mobility has not changed.

**Solution of (c): the numbers**

The gate capacitance is

C = 3.9 ε₀/(100 nm) = 34.53 nF/cm².

With W/L = 10,

β = 10 cm²/Vs × 34.53 nF/cm² × 10 = 3.453 µA/V².

The width is 20 µm = 0.002 cm, so

R_C = 50 Ω cm/0.002 cm = 25 kΩ.

The resistances are equal where βR_C u = 1:

u = 1/(3.453 × 10⁻⁶ A/V² × 2.5 × 10⁴ Ω) = 11.58 V

V_G = V_T + V_D/2 + u = 1 V + 0.05 V + 11.58 V = 12.63 V.

At this gate voltage the current is 0.1 V/(50 kΩ) = 2.00 µA, against 4.00 µA without contacts. The channel receives 50 mV. The transconductance is

g_m = β V_D/4 = 0.3453 µS/4 = 0.0863 µS,

and the apparent mobility is 2.50 cm²/Vs instead of 10 cm²/Vs.

This result was tested by integrating the channel equation numerically, solving for the current with the two resistors in place, and taking the slope from finite differences. The ratio μ_app/μ came out as 0.25000. The same calculation at other gate voltages gave:

- V_G = 3.95 V: r = 0.25, μ_app = 6.40 cm²/Vs
- V_G = 6.84 V: r = 0.50, μ_app = 4.44 cm²/Vs
- V_G = 12.63 V: r = 1.00, μ_app = 2.50 cm²/Vs
- V_G = 18.43 V: r = 1.50, μ_app = 1.60 cm²/Vs

The apparent mobility falls by a factor of four over this range, although μ was held constant. A mobility obtained in this way has little meaning unless the gate voltage is given with it.

The channel length matters as much. At fixed u, R_ch is proportional to L, so r is proportional to 1/L. With the same contacts and L = 20 µm, r at V_G = 12.63 V would be 0.1, and μ_app would be 10/(1.1)² = 8.3 cm²/Vs.

The threshold is commonly found by extending a tangent of the transfer curve, usually drawn at its steepest point, to I = 0. The tangent meets the axis at V_G − I/g_m. From the formulas for I and g_m,

I/g_m = u (1 + r).

Since V_G = V_T + V_D/2 + u, the intercept is

V_G − I/g_m = V_T + V_D/2 − r u.

Without contacts this is V_T + V_D/2, and subtracting V_D/2 returns the threshold. At r = 1 the intercept is 1.05 V − 11.58 V = −10.53 V. Subtracting V_D/2 gives an apparent threshold of about −10.6 V, although the true one is +1 V. With constant mobility and this small V_D, the transfer curve is steepest just above threshold, where r is small and both the threshold and the mobility are read almost correctly. A mobility that rises with gate voltage, as in Variation 1, moves the steepest point to higher V_G and shifts the extrapolated threshold. The large errors appear when the tangent is drawn far above threshold, as here. The low slope and the displaced intercept have the same cause, the downward bending of the transfer curve.

**Solution of (d): removing the contacts**

The current contains one power of 1 + r in its denominator, and g_m contains two. The square root of g_m therefore has the same single power as I, and the quotient is free of it:

I/√g_m = [β V_D u/(1 + r)] · (1 + r)/√(β V_D) = √(β V_D) u.

Plotted against V_G, this is a straight line that meets zero at V_T + V_D/2. If its slope is S, then S² = β V_D = μ C W V_D/L, and

μ = L S²/(W C V_D).

Applied to the numerical currents at V_G = 6.84 V and 18.43 V, this gives 10.0 cm²/Vs, the true value. The method assumes that μ and R_C are both independent of the gate voltage. The first variation shows what happens when R_C is not.

**Comparison with real devices**

The parameters lie in the rough range of short-channel transistors of amorphous In-Ga-Zn-O, for which a mobility of about 10 cm²/Vs is common. Contact resistances vary widely with metal, treatment and geometry, so 50 Ω cm is a plausible choice and not a property of the material. The assumption most open to doubt is that R_C ignores the gate. Where the gate overlaps the source and drain, it also draws electrons into the semiconductor at the contacts, and R_C can then fall with V_G. If it falls as u^(−0.5), the ratio at R_C = R_ch becomes 0.375 instead of 0.25, as derived below.

Other effects can be sized for the same device at u = 11.58 V:

- Nonlinear contacts. Each contact drops 25 mV, close to the thermal voltage of 25.85 mV at 300 K, so a contact with a barrier need not be ohmic. Suppose each follows a hyperbolic-sine law, with current proportional to sinh[V_c/(2k_BT/e)] for a contact voltage V_c, and with a zero-bias resistance of R_C/2. The ratio is then 0.268. At V_D = 0.01 V it returns to 0.250. The size and even the sign of the shift depend on the law assumed. If the contacts are instead Schottky diodes with the same zero-bias resistance, the source reverse-biased and the drain forward-biased, the contact current saturates, and at V_D = 0.1 V the ratio falls to about 0.11 for an ideality factor of 1 and to 0.21 for an ideality factor of 2. At V_D = 0.01 V these become 0.248 and 0.250. Both laws favour a small drain voltage.
- Temperature. Let R_C be thermally activated with a rough energy of 0.05 eV, and hold the channel's properties fixed. Warming from 300 K to 330 K lowers r from 1 to 0.84, and the ratio rises to 0.296.
- Gate insulator. The field is about 12.63 V/100 nm = 1.26 MV/cm, well below a rough breakdown field of 10 MV/cm. Fowler–Nordheim tunnelling with a rough barrier of 3 eV is negligible beside the drain current. Leakage through defects is not included in that estimate.
- Density of states. The channel holds 2.5 × 10¹² electrons per cm². Treated as one parabolic subband with a rough effective mass of 0.34 electron masses, it has a Fermi level close to the subband edge, and its finite density of states lowers the gate capacitance by about 0.3 %. This treats the electrons as a sheet of zero thickness. In a film 30 nm thick with a rough relative permittivity of 10 to 15, the accumulation layer lies about 5 nm from the insulator on average, only two thirds to three quarters of the electrons are in the lowest subband, and the total loss of capacitance is about 1 %.

For these numbers, the behaviour of the contacts matters far more than the last two corrections. The remaining figures are in the numerical output.

**Variation 1: contacts and mobility that depend on the gate**

Let V_D be much smaller than u. Suppose that R_C falls as u^(−δ) and that the mobility rises as u^γ, with δ and γ constant. What replaces the factor of one quarter?

The current is still I = V_D/(R_ch + R_C), but both resistances now depend on u. Differentiating,

g_m = −V_D (dR_ch/du + dR_C/du)/(R_ch + R_C)².

The channel resistance is L/[W C μ(u) u], which varies as u^(−1−γ). The derivatives of the two power laws are

dR_ch/du = −(1 + γ) R_ch/u

dR_C/du = −δ R_C/u.

The minus signs cancel:

g_m = (V_D/u) [(1 + γ) R_ch + δ R_C]/(R_ch + R_C)².

To form μ_app, multiply by L/(W C V_D). The formula for the channel resistance gives L/(W C) = μ(u) u R_ch, so that

μ_app/μ(u) = R_ch [(1 + γ) R_ch + δ R_C]/(R_ch + R_C)².

Dividing numerator and denominator by R_ch²,

μ_app/μ(u) = (1 + γ + δ r)/(1 + r)².

At r = 1 this is (1 + γ + δ)/4, which returns to 1/4 for γ = δ = 0.

For γ = 0.2 and gate-independent contacts, the ratio to the local mobility μ(u) is 0.30. Without contacts, however, the transconductance would give 1.2 μ(u) and not μ(u), because the slope also registers the growth of the mobility. Compared with that contact-free reading, the contacts still remove three quarters. The numerical solution gave 0.3000 and 0.2500 for the two ratios.

For constant mobility and δ = 0.5 the ratio is 0.375, and for δ = 1 it is 0.5. The numerical solution confirmed both. The case δ = 1 also exposes a weakness of the method in (d). Both resistances then vary as 1/u, so r is a constant, and

I = β V_D u/(1 + r)

g_m = β V_D/(1 + r)

I/√g_m = √[β V_D/(1 + r)] u.

The plot is still a straight line with the correct intercept, yet its slope yields μ/(1 + r), which is μ/2 at r = 1. A straight line is therefore no proof that the contacts have been removed.

Transistors of several lengths can settle the matter if they share the same contacts, width, mobility and threshold, and if their effective channel lengths are known. At fixed u,

V_D/I = R_C + L/(W μ C u).

Plotted against L, this is a line whose intercept is R_C at that u and whose slope contains μ. Repeating the plot at other values of u then shows whether R_C depends on the gate. The lengths need care: if every channel is longer than its nominal length by the same amount ΔL, a plot against the nominal length has the intercept R_C + ΔL/(W μ C u). The added term falls as u rises and can be mistaken for a gate-dependent R_C.

**Variation 2: all the contact resistance at the source**

Let μ and R_C again be constant, but put the whole of R_C at the source end. How does the factor change at a gate voltage where βR_C u = 1?

The channel now extends from V(0) = I R_C to V(L) = V_D. The voltage across it is still V_D − I R_C, but the mean of its end potentials has become V_D/2 + I R_C/2. The source resistance lifts the channel towards the gate potential and so reduces the mean overdrive from u to

w = u − I R_C/2.

The midpoint rule used in (a) gives I = βw(V_D − I R_C), hence

I = β V_D w/(1 + β R_C w).

By the chain rule,

g_m = [β V_D/(1 + β R_C w)²] · dw/du, with dw/du = 1 − R_C g_m/2.

Now keep terms up to first order in V_D/u. In the small corrections it is enough to use the earlier results I R_C = V_D/2 and g_m = βV_D/4. With βR_C = 1/u,

w = u − V_D/4, so β R_C w = 1 − V_D/(4u)

dw/du = 1 − β R_C V_D/8 = 1 − V_D/(8u).

The reciprocal of the squared denominator becomes

[2 − V_D/(4u)]⁻² = (1/4)[1 − V_D/(8u)]⁻² ≈ (1/4)[1 + V_D/(4u)].

Multiplying the two factors and keeping first-order terms,

μ_app/μ ≈ (1/4)[1 + V_D/(4u) − V_D/(8u)] = (1/4)[1 + V_D/(8u)].

The two corrections have opposite signs. The lower overdrive makes the channel more resistive, which weakens the influence of R_C on the slope. The source resistance also takes back part of each increase in gate voltage. The first effect is twice the second.

For V_D = 0.1 V and u = 11.58 V the relative correction is about 0.1 %, and the numerical solution gave a ratio of 0.2503. For V_D = 5 V at the same u, which requires V_G = 15.08 V, the estimate is 0.2635 and the numerical solution gave 0.2619. The difference comes from the higher orders left out of the estimate. With equal contacts the ratio at 5 V remained 0.2500, in accord with the cancellation found in (a). At small drain voltage, then, the division of R_C between source and drain hardly matters. What counts is the sum.

Numbers as computed

```
true mobility: 10.0 cm2/Vs
channel width, length: 20, 2 um
oxide thickness: 100 nm; relative permittivity: 3.9
threshold, drain voltage: 1.0, 0.1 V
contact resistance times width: 50 ohm cm
gate capacitance: 34.53 nF/cm2
beta: 3.453 uA/V2
total contact resistance: 25.00 kohm
matching overdrive u: 11.584 V
matching gate voltage: 12.634 V
channel resistance there: 25.00 kohm
current with contacts: 2.000 uA
current without contacts: 4.000 uA
voltage across channel: 50.00 mV
g_m with contacts: 0.0863 uS
g_m without contacts: 0.3453 uS
apparent mobility from g_m: 2.500 cm2/Vs
ratio to true mobility: 0.25000
mobility from current: 5.000 cm2/Vs
extrapolated tangent intercept: -10.53 V
mobility from I/sqrt(g_m) slope: 10.000 cm2/Vs
V_G 3.95 V: R_C/R_ch 0.25, apparent mobility 6.40 cm2/Vs
V_G 6.84 V: R_C/R_ch 0.50, apparent mobility 4.44 cm2/Vs
V_G 12.63 V: R_C/R_ch 1.00, apparent mobility 2.50 cm2/Vs
V_G 18.43 V: R_C/R_ch 1.50, apparent mobility 1.60 cm2/Vs
high drain voltage: 5.0 V at gate voltage 15.08 V
ratio, equal contacts, high V_D: 0.2500
ratio, source-only contact, high V_D: 0.2619
ratio, source-only contact, example V_D: 0.2503
mobility exponent gamma (rough): 0.2
g_m ratio with/without contacts, gamma: 0.2500
apparent/local mobility, gamma: 0.3000
ratio, R_C falling as u^-0.5: 0.3750
ratio, R_C falling as u^-1: 0.5000
temperature: 300 K; thermal voltage: 25.85 mV
ratio, sinh contacts, example V_D: 0.2685
ratio, sinh contacts, V_D = 0.01 V: 0.2502
warm panel: 330 K; activation (rough): 0.05 eV
R_C/R_ch when warm: 0.839; ratio: 0.2958
oxide field: 1.26 MV/cm
breakdown field (rough): 10 MV/cm
tunnel barrier (rough): 3.0 eV; oxide mass (rough): 0.4 m_e
tunnelling exponent: 178
tunnel current / drain current: 3e-72
sheet electron density: 2.50e+12 cm^-2
channel effective mass (rough): 0.34 m_e
Fermi level from subband edge: -0.7 meV
capacitance loss, finite density of states: 0.31 %
```
